# Why charge correlation raises the electron mobility in HgSe:Fe: a numerical check

```python
"""
Result under test: at fixed density n of charged donors, spatial correlation
raises the Born mobility by
    G = integral(w dq) / integral(w S(q) dq),  w = q^3/(q^2+kappa^2)^2, q < 2 kF.
S is the hard-core (Percus-Yevick) structure factor at packing eta = pi n d^3/6.
Sequential filling of random donor sites links eta to the ionized fraction f.
Symbols: d core diameter, kappa inverse screening length, kF Fermi wave number,
t = pi N d^3/6 with N the total donor density. Units inside: nm and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree
from scipy.special import spherical_jn, spherical_yn

rng = np.random.default_rng(12)

# Rough HgSe:Fe parameters
n = 0.005                  # charged donors = electrons, nm^-3
mass_ratio = 0.07
eps = 25.0
fermi_energy = 0.21        # eV above the band edge
gap = -0.20                # eV, inverted gap
alloy_strength = 0.5       # eV, assumed, acting in one cell
cell_volume = 0.61**3 / 4  # nm^3
kB = const.k / const.e

mass = mass_ratio * const.m_e
h2m = const.hbar**2 / mass / const.e * 1e18       # hbar^2/m, eV nm^2
coulomb = const.e / const.epsilon_0 * 1e9 / eps   # e^2/(eps0 eps), eV nm
kF = (3 * np.pi**2 * n)**(1 / 3)
kappa = np.sqrt(coulomb * kF / (np.pi**2 * h2m))

# ---------- hard-core structure factor ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(120)
core_r, core_w = (gl_x + 1) / 2, gl_w / 2


def hard_core_S(x, eta):
    """Percus-Yevick structure factor at x = q d."""
    a = (1 + 2 * eta) / (1 - eta)**2
    b = -1.5 * eta / (1 - eta)**2
    Q = a * (core_r**2 - 1) / 2 + b * (core_r - 1)
    transform = np.exp(1j * np.outer(x, core_r)) @ (core_w * Q)
    return 1 / np.abs(1 - 12 * eta * transform)**2


# The pair distribution must vanish inside the core.
dx = 0.04
x_grid = dx * np.arange(1, 4001)
core_error = 0.0
for eta in (0.15, 0.35):
    damped = (hard_core_S(x_grid, eta) - 1) * np.exp(-(x_grid / 40)**2)
    for r in (0.3, 0.5, 0.7):
        integral = dx * np.sum(damped * x_grid * np.sin(x_grid * r))
        g = 1 + integral / (2 * np.pi**2 * (6 * eta / np.pi) * r)
        core_error = max(core_error, abs(g))
    S0 = hard_core_S(np.array([1e-5]), eta)[0]
    assert abs(S0 - (1 - eta)**4 / (1 + 2 * eta)**2) < 1e-7
assert core_error < 1e-3

# ---------- Born rate ----------
q = kF * (gl_x + 1)
q_w = kF * gl_w
cos_angle = 1 - q**2 / (2 * kF**2)


def overlap(c):
    """Spin-averaged Bloch overlap of the inverted band; c = cos(angle)."""
    s = fermi_energy / (2 * fermi_energy - gap)
    keep = s + (1 - s) * (3 * c - 1) / 2
    flip = s + (1 - s) * (3 * c + 1) / 2
    return (1 + c) / 2 * keep**2 + (1 - c) / 2 * flip**2


def born_rate(S=1.0, bloch=False, lindhard=False):
    """Momentum relaxation rate times hbar, eV."""
    screen = kappa**2 * np.ones_like(q)
    if lindhard:
        z = q / (2 * kF)
        log_term = np.log(np.abs((1 + z) / (1 - z)))
        screen = screen * (0.5 + (1 - z**2) / (4 * z) * log_term)
    weight = q**3 * (coulomb / (q**2 + screen))**2
    if bloch:
        weight = weight * overlap(cos_angle)
    return n / (4 * np.pi * kF**3 * h2m) * np.sum(q_w * weight * S)


def mobility(rate):
    return const.hbar / (rate * mass) * 1e4   # cm^2/Vs


def diameter(eta):
    return (6 * eta / (np.pi * n))**(1 / 3)


def gain(eta, **options):
    S = hard_core_S(q * diameter(eta), eta)
    return born_rate(**options) / born_rate(S, **options)


rate0 = born_rate()
beta = (2 * kF / kappa)**2
closed_integral = 0.5 * (np.log(1 + beta) - beta / (1 + beta))
closed_rate = n * coulomb**2 * closed_integral / (4 * np.pi * kF**3 * h2m)
assert abs(closed_rate / rate0 - 1) < 1e-8

# Free radial waves, tabulated once, for the partial-wave calculation.
step, steps = 0.02, 2500
radius = step + step / 2 * np.arange(2 * steps + 1)
ell = np.arange(31)
free_j = radius[:, None] * spherical_jn(ell[None, :], radius[:, None])
free_y = radius[:, None] * spherical_yn(ell[None, :], radius[:, None])


def partial_wave_sigma(strength, screening):
    """Transport cross-section times kF^2 for an attractive Yukawa centre."""
    W = -2 * strength * np.exp(-screening * radius) / radius

    def slope(i, tan_phase):
        return -W[i] * (free_j[i] - tan_phase * free_y[i])**2

    tp = np.zeros(len(ell))
    for i in range(0, 2 * steps, 2):
        k1 = slope(i, tp)
        k2 = slope(i + 1, tp + step / 2 * k1)
        k3 = slope(i + 1, tp + step / 2 * k2)
        k4 = slope(i + 2, tp + step * k3)
        tp = tp + step / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    phase = np.arctan(tp)
    return 4 * np.pi * np.sum((ell[:-1] + 1) * np.sin(np.diff(phase))**2)


coupling = coulomb / (4 * np.pi * h2m * kF)
born_sigma = rate0 * kF / (n * h2m)
weak_sigma = partial_wave_sigma(coupling / 200, kappa / kF) * 200**2
full_sigma = partial_wave_sigma(coupling, kappa / kF)
assert abs(weak_sigma / born_sigma - 1) < 0.01

# ---------- sequential filling: core size against ionized fraction ----------


def fill_sites(t, core):
    """Fill random sites in a unit periodic box; return sites, charged indices."""
    sites = rng.random((int(round(6 * t / (np.pi * core**3))), 3))
    tree = cKDTree(sites, boxsize=1.0)
    alive = np.ones(len(sites), bool)
    chosen = []
    for i in range(len(sites)):
        if alive[i]:
            chosen.append(i)
            alive[tree.query_ball_point(sites[i], core)] = False
    return sites, np.array(chosen)


def filling_history(t_values, t_end, core):
    """Packing and ionized fraction along one run.

    Sites are visited in order, so the first m sites form a complete
    filling at smaller donor density.
    """
    sites, chosen = fill_sites(t_end, core)
    sphere = np.pi * core**3 / 6
    visited = np.minimum(np.round(t_values / sphere), len(sites))
    accepted = np.searchsorted(chosen, visited)
    return accepted * sphere, accepted / visited


# A run with many small cores serves low density, a longer one high density.
t_curve = np.geomspace(0.04, 8.0, 40)
low = t_curve < 0.6
eta_low, f_low = filling_history(
    t_curve[low], 0.6, (6 * 0.19 / (np.pi * 12000))**(1 / 3))
eta_high, f_high = filling_history(
    t_curve[~low], 8.0, (6 * 0.31 / (np.pi * 6000))**(1 / 3))
eta_curve = np.concatenate([eta_low, eta_high])
f_curve = np.concatenate([f_low, f_high])
assert np.all(np.diff(f_curve) < 0)


def packing_from_fraction(f):
    assert f_curve[-1] <= f <= f_curve[0]
    return float(np.interp(f, f_curve[::-1], eta_curve[::-1]))


# Low-density series; tolerance covers sampling noise and the next term.
series_f = 1 - 4 * t_curve[0] + 49 / 3 * t_curve[0]**2
assert abs(f_curve[0] - series_f) < 0.02

# Two random points in a ball: chance of lying closer than its radius.
points = rng.normal(size=(2, 400000, 3))
points /= np.linalg.norm(points, axis=2)[:, :, None]
points *= rng.random((2, 400000, 1))**(1 / 3)
close = np.mean(np.linalg.norm(points[0] - points[1], axis=1) < 1)
assert abs(close - 15 / 32) < 0.004


def gain_from_positions(samples, box):
    """Gain with S(q) summed directly over charge positions."""
    top = int(2 * kF * box / (2 * np.pi)) + 1
    axis = np.arange(-top, top + 1)
    m = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    m = m[m @ np.array([1, 1000, 1000000]) > 0]
    vectors = 2 * np.pi / box * m
    length = np.linalg.norm(vectors, axis=1)
    vectors, length = vectors[length < 2 * kF], length[length < 2 * kF]
    weight = length / (length**2 + kappa**2)**2
    S = np.zeros(len(length))
    for pos in samples:
        for a in range(0, len(length), 400):
            phase = pos @ vectors[a:a + 400].T
            power = np.cos(phase).sum(0)**2 + np.sin(phase).sum(0)**2
            S[a:a + 400] += power / len(pos)
    return weight.sum() / np.sum(weight * S / len(samples))


# Independent smaller runs test the curve and the hard-core S.
fill_rows = []
for t in (0.15, 0.6, 2.0, 7.0):
    eta_read = float(np.interp(t, t_curve, eta_curve))
    core = (6 * eta_read / (np.pi * 2000))**(1 / 3)
    sites, chosen = fill_sites(t, core)
    eta_run = len(chosen) * np.pi * core**3 / 6
    box = (len(chosen) / n)**(1 / 3)
    gain_run = gain_from_positions([sites[chosen] * box], box)
    fill_rows.append((t, eta_read, eta_run, gain(eta_run), gain_run))
    # sampling noise of about 2000 charges
    assert abs(eta_run / eta_read - 1) < 0.03
    # a sequentially filled set is not an equilibrium hard-core fluid
    assert abs(gain_run / gain(eta_run) - 1) < 0.20

# ---------- direct relaxation of screened charges ----------
charges = 250
box = (charges / n)**(1 / 3)


def relax(V, temperature, sweeps):
    """Start from random occupation and move charges; return occupied sites."""
    count = len(V)
    place = rng.choice(count, charges, replace=False)
    blocked = np.zeros(count)
    blocked[place] = np.inf
    phi = V[place].sum(0)
    for _ in range(sweeps):
        moved = False
        for c in range(charges):
            i = place[c]
            phi -= V[i]
            blocked[i] = 0.0
            energy = phi + blocked
            if temperature == 0:
                j = int(energy.argmin())
            else:
                p = np.exp((energy.min() - energy) / (kB * temperature))
                p = p.cumsum()
                j = int(p.searchsorted(rng.random() * p[-1], "right"))
            moved = moved or j != i
            place[c] = j
            blocked[j] = np.inf
            phi += V[j]
        if not moved:
            break
    return place


def relaxed_gains(f, runs):
    """Gains for several (temperature, sweeps) runs on four sets of sites."""
    count = int(round(charges / f))
    samples = [[] for _ in runs]
    for _ in range(4):
        sites = rng.random((count, 3)) * box
        r = np.zeros((count, count))
        for a in range(3):
            diff = np.abs(sites[:, a][:, None] - sites[:, a][None, :])
            np.minimum(diff, box - diff, out=diff)
            diff *= diff
            r += diff
        np.fill_diagonal(r, 1.0)
        np.sqrt(r, out=r)
        V = np.exp(-kappa * r)
        V *= coulomb / (4 * np.pi)
        V /= r
        np.fill_diagonal(V, 0.0)
        for store, (temperature, sweeps) in zip(samples, runs):
            store.append(sites[relax(V, temperature, sweeps)])
    return [gain_from_positions(store, box) for store in samples]


relaxed = {f: relaxed_gains(f, [(0, 40)])[0] for f in (0.5, 0.25)}
random_gain, relaxed[0.125], gain_77, gain_300 = relaxed_gains(
    0.125, [(0, 0), (0, 40), (77, 12), (300, 12)])
warm = {77: gain_77, 300: gain_300}
assert abs(random_gain - 1) < 0.15       # four finite samples
assert 1.2 < relaxed[0.5] < relaxed[0.25] < relaxed[0.125]
for f in relaxed:
    assert relaxed[f] > gain(packing_from_fraction(f))
assert relaxed[0.125] > warm[77] > warm[300] > 1.1

# ---------- band overlap from an eight-band Hamiltonian ----------
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
levi[0, 1, 2] = levi[1, 2, 0] = levi[2, 0, 1] = 1
levi[0, 2, 1] = levi[2, 1, 0] = levi[1, 0, 2] = -1
spin_orbit = np.zeros((8, 8), complex)
for a in range(3):
    L = np.zeros((4, 4), complex)
    L[1:, 1:] = -1j * levi[a]
    spin_orbit += np.kron(L, sigma[a] / 2)
p_part = np.kron(np.diag([0, 1, 1, 1]), np.eye(2))


def band_states(direction):
    Pk = np.sqrt(1.5 * fermi_energy * (fermi_energy - gap))
    H = np.zeros((4, 4), complex)
    H[0, 0] = gap
    H[0, 1:] = 1j * Pk * np.array(direction)
    H[1:, 0] = -1j * Pk * np.array(direction)
    splitting = 1e5        # eV, large-splitting limit
    full = np.kron(H, np.eye(2))
    full += 2 * splitting / 3 * (spin_orbit - p_part / 2)
    values, vectors = np.linalg.eigh(full)
    assert abs(values[-1] - fermi_energy) < 1e-4
    return vectors[:, -2:]


start = band_states([0, 0, 1])
for angle in (0.4, 1.3, 2.2, 3.0):
    end = band_states([np.sin(angle), 0, np.cos(angle)])
    direct = 0.5 * np.sum(np.abs(end.conj().T @ start)**2)
    assert abs(direct - overlap(np.cos(angle))) < 1e-4

# ---------- momentum window against the main peak of S ----------
peak_x = np.linspace(3, 10, 1401)
window = []
for eta in (0.1, 0.2, eta_curve[-1]):
    peak = peak_x[np.argmax(hard_core_S(peak_x, eta))]
    reach = 2 * (18 * np.pi * eta)**(1 / 3)
    assert abs(reach - 2 * kF * diameter(eta)) < 1e-10
    assert reach < peak
    window.append((eta, reach, peak))

# ---------- worked example ----------
print(f"charged donors n = {n*1e21:.2e} cm^-3")
print(f"mass = {mass_ratio} m0, eps = {eps}, E_F = {fermi_energy} eV, gap = {gap} eV")
print(f"kF = {kF:.4f} nm^-1, kappa = {kappa:.4f} nm^-1")
print(f"uncorrelated: hbar/tau = {rate0*1e3:.3f} meV, mobility = {mobility(rate0):.0f} cm2/Vs")
print(f"kF times transport mean free path = {h2m*kF**2/rate0:.0f}")
print("N_Fe(cm^-3)  f  eta  d(nm)  S(0)  gain  mobility  with alloy rate, no Coulomb-alloy cross term (cm2/Vs)")
gains = []
for f in (0.8, 0.6, 0.5, 0.4, 0.25, 0.125, 0.05):
    eta = packing_from_fraction(f)
    G = gain(eta)
    gains.append(G)
    alloy = (2 * np.pi * (n / f) * (alloy_strength * cell_volume)**2
             * kF / (2 * np.pi**2 * h2m))
    S0 = (1 - eta)**4 / (1 + 2 * eta)**2
    print(f"{n/f*1e21:.2e} {f:5.3f} {eta:.3f} {diameter(eta):.2f} {S0:.3f} "
          f"{G:.2f} {mobility(rate0/G):.0f} {mobility(rate0/G+alloy):.0f}")
assert np.all(np.diff(gains) > 0)
print(f"end of filling run: f = {f_curve[-1]:.4f}, eta = {eta_curve[-1]:.3f}, "
      f"gain = {gain(eta_curve[-1]):.2f}")
print(f"filling at t = {t_curve[0]:.2f}: f run = {f_curve[0]:.4f}, series = {series_f:.4f}")
print("momentum window: eta, 2kF d, peak position q d")
for row in window:
    print("  %.3f  %.2f  %.2f" % row)
print("filling runs: t, eta from curve, eta check run, gain hard core, gain run")
for row in fill_rows:
    print("  %.2f  %.3f  %.3f  %.2f  %.2f" % row)
print(f"random occupation, f = 0.125: gain = {random_gain:.2f}")
for f in relaxed:
    print(f"relaxed charges, f = {f}: gain = {relaxed[f]:.2f}, "
          f"hard core = {gain(packing_from_fraction(f)):.2f}")
for T in warm:
    print(f"charges at {T} K, f = 0.125: gain = {warm[T]:.2f}")
spacing = n**(-1 / 3)
pair = coulomb / (4 * np.pi * spacing) * np.exp(-kappa * spacing)
print(f"screened pair energy at {spacing:.2f} nm = {pair*1e3:.2f} meV = {pair/kB:.0f} K")
eta = packing_from_fraction(0.125)
print(f"Coulomb coupling 1/(kF aB) = {coupling:.3f}")
print(f"partial waves/Born cross-section: {full_sigma/born_sigma:.3f}, "
      f"at coupling/200: {weak_sigma/born_sigma:.4f}")
print(f"Lindhard screening, f = 0.125: gain = {gain(eta, lindhard=True):.2f}")
bloch0 = born_rate(bloch=True)
bloch_gain = gain(eta, bloch=True)
print(f"band overlap, f = 0.125: gain = {bloch_gain:.2f}")
print(f"band overlap: mobility uncorrelated = {mobility(bloch0):.0f} cm2/Vs, "
      f"f = 0.125: {mobility(bloch0/bloch_gain):.0f} cm2/Vs")
print(f"largest pair distribution inside core = {core_error:.1e}")
print(f"close-pair probability in ball = {close:.4f}, 15/32 = {15/32:.4f}")
print("all tests passed")
```

Printed output:

```
charged donors n = 5.00e+18 cm^-3
mass = 0.07 m0, eps = 25.0, E_F = 0.21 eV, gap = -0.2 eV
kF = 0.5290 nm^-1, kappa = 0.1888 nm^-1
uncorrelated: hbar/tau = 1.623 meV, mobility = 10191 cm2/Vs
kF times transport mean free path = 188
N_Fe(cm^-3)  f  eta  d(nm)  S(0)  gain  mobility  with alloy rate, no Coulomb-alloy cross term (cm2/Vs)
6.25e+18 0.800 0.048 2.64 0.681 1.36 13896 13887
8.33e+18 0.600 0.100 3.37 0.454 1.79 18205 18184
1.00e+19 0.500 0.129 3.66 0.365 2.04 20802 20770
1.25e+19 0.400 0.155 3.89 0.298 2.30 23419 23367
2.00e+19 0.250 0.199 4.24 0.210 2.79 28474 28352
4.00e+19 0.125 0.244 4.54 0.147 3.38 34455 34101
1.00e+20 0.050 0.281 4.75 0.109 3.95 40229 39046
end of filling run: f = 0.0364, eta = 0.291, gain = 4.11
filling at t = 0.04: f run = 0.8547, series = 0.8661
momentum window: eta, 2kF d, peak position q d
  0.100  3.56  5.91
  0.200  4.49  6.10
  0.291  5.09  6.31
filling runs: t, eta from curve, eta check run, gain hard core, gain run
  0.15  0.093  0.094  1.73  1.82
  0.60  0.183  0.182  2.59  2.90
  2.00  0.245  0.247  3.42  3.74
  7.00  0.287  0.289  4.08  4.37
random occupation, f = 0.125: gain = 0.97
relaxed charges, f = 0.5: gain = 3.08, hard core = 2.04
relaxed charges, f = 0.25: gain = 4.42, hard core = 2.79
relaxed charges, f = 0.125: gain = 5.43, hard core = 3.38
charges at 77 K, f = 0.125: gain = 2.03
charges at 300 K, f = 0.125: gain = 1.39
screened pair energy at 5.85 nm = 3.27 meV = 38 K
Coulomb coupling 1/(kF aB) = 0.100
partial waves/Born cross-section: 1.044, at coupling/200: 0.9997
Lindhard screening, f = 0.125: gain = 3.37
band overlap, f = 0.125: gain = 4.76
band overlap: mobility uncorrelated = 19560 cm2/Vs, f = 0.125: 93045 cm2/Vs
largest pair distribution inside core = 2.3e-09
close-pair probability in ball = 0.4683, 15/32 = 0.4688
all tests passed
```
